# Electron Transmission Through a Diffuse Interface Between Two Metals: a numerical check

```python
"""Diffuse interface between two metals.

Result under test: if an electron leaves the interface with equal probability
in every outgoing mode of both metals, the total transmission per spin is
    T = N1*N2/(N1 + N2),   and T = N/2 for identical metals.
N1, N2: orbital modes of the metals at the Fermi energy (two spins each).
Two-terminal resistance: R = h/(2 e^2) / T.
Sharvin resistance of one metal: h/(2 e^2) / N.
tau: fraction of electrons that cross a metal segment between two planes
which absorb all arrivals and emit equally into all modes.
Lengths are in nm, energies in eV, resistances in ohm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expn

rng = np.random.default_rng(12345)


def total_transmission(n1, n2):
    return n1 * n2 / (n1 + n2)


# ---------- random scattering matrices ----------
def random_unitaries(size, samples):
    """Haar-distributed unitary matrices by QR with the phases fixed."""
    shape = (samples, size, size)
    gauss = rng.normal(size=shape) + 1j * rng.normal(size=shape)
    q, r = np.linalg.qr(gauss)
    diag = np.diagonal(r, axis1=1, axis2=2)
    return q * (diag / np.abs(diag))[:, None, :]


matrix_results = []
for m1, m2 in [(3, 7), (5, 5)]:
    unitary = random_unitaries(m1 + m2, 20000)
    prob = np.abs(unitary) ** 2
    forward = prob[:, m1:, :m1].sum(axis=(1, 2))
    backward = prob[:, :m1, m1:].sum(axis=(1, 2))
    # detailed balance holds for each matrix, not only on average
    assert np.max(np.abs(forward - backward)) < 1e-10
    # equal mean probability for every pair of modes
    assert np.max(np.abs(prob.mean(axis=0) - 1 / (m1 + m2))) < 0.005
    assert abs(forward.mean() - total_transmission(m1, m2)) < 0.010
    # time-reversal symmetric, spinless case: symmetric scattering matrices
    symmetric = np.swapaxes(unitary, 1, 2) @ unitary
    t_sym = (np.abs(symmetric[:, m1:, :m1]) ** 2).sum(axis=(1, 2))
    assert abs(t_sym.mean() - m1 * m2 / (m1 + m2 + 1)) < 0.015
    matrix_results.append((m1, m2, forward.mean(), t_sym.mean(),
                           forward.std()))

# ---------- example parameters ----------
density1, density2 = 85.0, 40.0      # electrons per nm^3
mfp1, mfp2 = 30.0, 10.0              # mean free paths, nm
width, segment = 20.0, 30.0          # via width and length of each side, nm
temperature = 378.0                  # K
current_density = 2.0                # MA/cm^2
area = width**2
r_quantum = const.h / (2 * const.e**2)

k1, k2 = [(3 * np.pi**2 * n) ** (1 / 3) for n in (density1, density2)]
modes1, modes2 = [k**2 * area / (4 * np.pi) for k in (k1, k2)]
energy1, energy2 = [(const.hbar * k * 1e9) ** 2 / (2 * const.m_e) / const.e
                    for k in (k1, k2)]
t_total = total_transmission(modes1, modes2)
t_same = total_transmission(modes1, modes1)
sharvin1, sharvin2 = r_quantum / modes1, r_quantum / modes2
r_two_terminal = r_quantum / t_total
r_same = r_quantum / t_same


# ---------- explicit count of hard-wall modes ----------
def count_modes(k):
    n = np.arange(1, int(k * width / np.pi) + 2)
    return np.count_nonzero(n[:, None]**2 + n[None, :]**2
                            < (k * width / np.pi)**2)


counted1, counted2 = count_modes(k1), count_modes(k2)
for k, counted in [(k1, counted1), (k2, counted2)]:
    edge_corrected = (k**2 * area - k * 4 * width) / (4 * np.pi) + 0.25
    assert abs(counted / edge_corrected - 1) < 0.01
t_counted = total_transmission(counted1, counted2)


# ---------- clean interface: parallel momentum conserved ----------
def step_transmission(ka, kb):
    return 4 * ka * kb / (ka + kb)**2


for q_test in (0.0, 0.6 * k2, 0.95 * k2):
    ka, kb = np.sqrt(k1**2 - q_test**2), np.sqrt(k2**2 - q_test**2)
    # continuity of the wave and of its slope; unknowns: r and t
    r_amp, t_amp = np.linalg.solve([[-1, 1], [ka, kb]], [1, ka])
    assert abs(1 - r_amp**2 - step_transmission(ka, kb)) < 1e-12

t_clean = area * quad(
    lambda q: q / (2 * np.pi) * step_transmission(
        np.sqrt(k1**2 - q**2), np.sqrt(max(k2**2 - q**2, 0.0))), 0, k2)[0]
assert t_clean < min(modes1, modes2)


# ---------- planar slab: deterministic transport solution ----------
def slab_transmission(depth):
    """Isotropic bulk scattering; depth is thickness / mean free path.
    Collision probabilities between thin cells, all orders summed."""
    cells = int(40 * depth)
    h = depth / cells
    e3 = expn(3, h * np.arange(cells + 2))
    index = np.arange(cells)
    gap = np.abs(index[:, None] - index[None, :])
    hop = (e3[np.maximum(gap - 1, 0)] - 2 * e3[gap] + e3[gap + 1]) / (2 * h)
    hop[index, index] = 1 - (0.5 - e3[1]) / h
    first = 2 * (e3[:cells] - e3[1:cells + 1])
    collisions = np.linalg.solve(np.eye(cells) - hop, first)
    return 2 * e3[cells] + collisions @ first[::-1] / (4 * h)


tau10, tau20 = slab_transmission(10), slab_transmission(20)
# bulk resistance of one mean free path is 3/4 of the Sharvin resistance
assert abs((1 / tau20 - 1 / tau10) - 7.5) < 0.01
planar_factor = 2 / tau10 - 1 / tau20
r_extra_simple = 0.5 * (sharvin1 + sharvin2)
r_extra_planar = planar_factor * r_extra_simple


# ---------- particle tracing in a square via ----------
def cosine_emission(n):
    """Unit vectors leaving a surface equally in all modes."""
    normal = np.sqrt(rng.random(n))
    side = np.sqrt(1 - normal**2)
    angle = 2 * np.pi * rng.random(n)
    return normal, side * np.cos(angle), side * np.sin(angle)


def trace(length, mfp, sidewalls=True, particles=400000):
    """Return crossed fraction, its standard error and mean path inside."""
    box = np.array([width, width, length])
    pos = rng.random((particles, 3)) * np.array([width, width, 0.0])
    normal, side_a, side_b = cosine_emission(particles)
    direction = np.column_stack([side_a, side_b, normal])
    crossed, path = 0, 0.0
    while len(pos):
        with np.errstate(divide="ignore", invalid="ignore"):
            reach = np.where(direction > 0, (box - pos) / direction,
                             -pos / direction)
        if not sidewalls:
            reach[:, :2] = np.inf
        axis = reach.argmin(axis=1)
        boundary = reach.min(axis=1)
        free = rng.exponential(mfp, len(pos))
        hit = boundary < free
        step = np.minimum(boundary, free)
        path += step.sum()
        pos = pos + direction * step[:, None]
        leaves = hit & (axis == 2)
        crossed += np.count_nonzero(leaves & (direction[:, 2] > 0))
        # bulk collision: isotropic new direction
        new = rng.normal(size=pos.shape)
        new /= np.linalg.norm(new, axis=1)[:, None]
        # sidewall collision: diffuse emission back into the via
        wall = np.flatnonzero(hit & (axis < 2))
        ax = axis[wall]
        inward = -np.sign(direction[wall, ax])
        normal, side_a, side_b = cosine_emission(len(wall))
        new[wall, ax] = inward * normal
        new[wall, 1 - ax] = side_a
        new[wall, 2] = side_b
        pos[wall, ax] = np.where(inward < 0, width, 0.0)
        pos, direction = pos[~leaves], new[~leaves]
    tau = crossed / particles
    return tau, np.sqrt(tau * (1 - tau) / particles), path / particles


tau_slab, err_slab, path_slab = trace(2 * mfp1, mfp1, sidewalls=False)
assert abs(tau_slab - slab_transmission(2)) < 5 * err_slab + 5e-4
tau1, err1, path1 = trace(segment, mfp1)
tau2, err2, path2 = trace(segment, mfp2)
tau_long, err_long, path_long = trace(2 * segment, mfp1)
# exact invariance: mean path is 4*volume/(open area) = 2*length
for path, length in [(path_slab, 2 * mfp1), (path1, segment),
                     (path2, segment), (path_long, 2 * segment)]:
    assert abs(path / (2 * length) - 1) < 0.02

# series rule, tested by summing over all returns to the interface
p1, p2 = modes1 / (modes1 + modes2), modes2 / (modes1 + modes2)
at_interface, delivered = tau1, 0.0
for visit in range(2000):
    delivered += at_interface * p2 * tau2
    at_interface *= p1 * (1 - tau1) + p2 * (1 - tau2)
t_scattering = 1 / (1 / (modes1 * tau1) + 1 / (modes2 * tau2))
assert abs(modes1 * delivered / t_scattering - 1) < 1e-10
r_scattering = r_quantum / t_scattering
r_same_with = 2 * sharvin1 / tau1
r_same_without = sharvin1 / tau_long
r_same_extra = r_same_with - r_same_without
r_same_error = sharvin1 * np.hypot(2 * err1 / tau1**2,
                                   err_long / tau_long**2)

# ---------- Fermi-surface shape: one-band fcc model ----------
u = (np.arange(80) + 0.5) * 2 * np.pi / 80
cx, cy, cz = np.cos(u)[:, None, None], np.cos(u)[None, :, None], np.cos(u)
band = -(cx * cy + cy * cz + cz * cx)
v = np.cos((np.arange(800) + 0.5) * 2 * np.pi / 800)
va, vb = v[:, None], v[None, :]


def shape_ratio(filling):
    """Modes along [001] relative to a sphere of the same density."""
    fermi = np.quantile(band, filling)
    open_fraction = np.mean(np.abs(fermi + va * vb) < np.abs(va + vb))
    k_sphere = (3 * np.pi**2 * 8 * filling) ** (1 / 3)   # times 1/a
    return 2 * open_fraction / (k_sphere**2 / (4 * np.pi))


assert abs(shape_ratio(0.01) - 1) < 0.03     # nearly spherical when dilute
fcc_ratio = shape_ratio(0.5)

# ---------- thermal smearing at fixed Fermi level ----------
kt = const.k * temperature / const.e


def relative_t(x):
    a, b = energy1 + x * kt, energy2 + x * kt
    return (a * b / (a + b)) / (energy1 * energy2 / (energy1 + energy2))


# x and -x are paired, so the linear term cancels
thermal = quad(lambda x: (relative_t(x) + relative_t(-x) - 2)
               / (4 * np.cosh(x / 2)**2), 0, 30, epsabs=1e-13)[0]
curvature = (-2 * (energy1 - energy2)**2 / (energy1 + energy2)**3
             / (energy1 * energy2 / (energy1 + energy2)))
assert abs(thermal / (np.pi**2 / 6 * kt**2 * curvature) - 1) < 0.02

coherent = -1 / (modes1 + modes2 + 1)
ra_total = r_two_terminal * area             # ohm nm^2
voltage = current_density * 1e10 * ra_total * 1e-18

# ---------- printed numbers ----------
for m1, m2, mean_t, mean_sym, spread in matrix_results:
    print(f"random matrices, N1={m1}, N2={m2}: mean T = {mean_t:.3f}")
    print(f"  formula T = {total_transmission(m1, m2):.3f}")
    print(f"  symmetric matrices: mean T = {mean_sym:.3f}")
    print(f"  formula with N1+N2+1: {m1 * m2 / (m1 + m2 + 1):.3f}")
    print(f"  rms spread of T (unitary) = {spread:.3f}")
print(f"densities 1, 2: {density1:.0f}, {density2:.0f} per nm^3")
print(f"mean free paths 1, 2: {mfp1:.0f}, {mfp2:.0f} nm")
print(f"via width {width:.0f} nm, each segment {segment:.0f} nm")
print(f"Fermi wavenumbers 1, 2: {k1:.2f}, {k2:.2f} per nm")
print(f"Fermi energies 1, 2: {energy1:.2f}, {energy2:.2f} eV")
print(f"modes N1, N2: {modes1:.0f}, {modes2:.0f}")
print(f"probability 1 to 2: {p2:.4f}; 2 to 1: {p1:.4f}")
print(f"total transmission T = {t_total:.0f} modes")
print(f"imbalance if half passed each way: {(modes1-modes2)/2:.0f} modes")
print(f"h/(2e^2) = {r_quantum:.1f} ohm")
print(f"Sharvin resistances 1, 2: {sharvin1:.3f}, {sharvin2:.3f} ohm")
print(f"two-terminal resistance = {r_two_terminal:.3f} ohm")
print(f"resistance times area = {ra_total:.0f} ohm nm^2")
print(f"  the same = {ra_total * 1e-14:.3e} ohm cm^2")
print(f"identical metals (1|1): T = {t_same:.0f} modes")
print(f"identical metals: two-terminal R = {r_same:.3f} ohm")
print(f"extra R, isotropic arrival (1|2) = {r_extra_simple:.3f} ohm")
print(f"planar diffusive correction factor = {planar_factor:.4f}")
print(f"extra R, planar diffusive (1|2) = {r_extra_planar:.3f} ohm")
print(f"clean interface: T = {t_clean:.0f} modes")
print(f"clean interface: R = {r_quantum / t_clean:.3f} ohm")
print(f"crossed fractions tau1, tau2: {tau1:.3f}, {tau2:.3f}")
print(f"crossed fraction, 60 nm of metal 1: {tau_long:.3f}")
print(f"R with bulk and wall scattering (1|2) = {r_scattering:.2f} ohm")
print(f"1|1 via with interface = {r_same_with:.2f} ohm")
print(f"1|1 via without interface = {r_same_without:.2f} ohm")
print(f"1|1 extra R = {r_same_extra:.2f} +- {r_same_error:.2f} ohm")
print(f"counted hard-wall modes 1, 2: {counted1}, {counted2}")
print(f"change of T from counting: {100*(t_counted/t_total-1):.2f} %")
print(f"fcc one-band modes / sphere modes = {fcc_ratio:.3f}")
print(f"temperature {temperature:.0f} K, kT = {1000 * kt:.1f} meV")
print(f"thermal relative change of T = {thermal:.1e}")
print(f"coherent relative change of ensemble-mean T = {coherent:.1e}")
print(f"current density = {current_density:.0f} MA/cm^2")
print(f"two-terminal voltage = {voltage * 1e6:.1f} microvolt")
print("done: every assertion held")
```

Printed output:

```
random matrices, N1=3, N2=7: mean T = 2.100
  formula T = 2.100
  symmetric matrices: mean T = 1.907
  formula with N1+N2+1: 1.909
  rms spread of T (unitary) = 0.209
random matrices, N1=5, N2=5: mean T = 2.500
  formula T = 2.500
  symmetric matrices: mean T = 2.271
  formula with N1+N2+1: 2.273
  rms spread of T (unitary) = 0.251
densities 1, 2: 85, 40 per nm^3
mean free paths 1, 2: 30, 10 nm
via width 20 nm, each segment 30 nm
Fermi wavenumbers 1, 2: 13.60, 10.58 per nm
Fermi energies 1, 2: 7.05, 4.26 eV
modes N1, N2: 5889, 3563
probability 1 to 2: 0.3769; 2 to 1: 0.6231
total transmission T = 2220 modes
imbalance if half passed each way: 1163 modes
h/(2e^2) = 12906.4 ohm
Sharvin resistances 1, 2: 2.191, 3.622 ohm
two-terminal resistance = 5.814 ohm
resistance times area = 2325 ohm nm^2
  the same = 2.325e-11 ohm cm^2
identical metals (1|1): T = 2945 modes
identical metals: two-terminal R = 4.383 ohm
extra R, isotropic arrival (1|2) = 2.907 ohm
planar diffusive correction factor = 1.0656
extra R, planar diffusive (1|2) = 3.097 ohm
clean interface: T = 3248 modes
clean interface: R = 3.974 ohm
crossed fractions tau1, tau2: 0.342, 0.231
crossed fraction, 60 nm of metal 1: 0.210
R with bulk and wall scattering (1|2) = 22.10 ohm
1|1 via with interface = 12.81 ohm
1|1 via without interface = 10.45 ohm
1|1 extra R = 2.36 +- 0.04 ohm
counted hard-wall modes 1, 2: 5805, 3495
change of T from counting: -1.73 %
fcc one-band modes / sphere modes = 0.816
temperature 378 K, kT = 32.6 meV
thermal relative change of T = -7.0e-06
coherent relative change of ensemble-mean T = -1.1e-04
current density = 2 MA/cm^2
two-terminal voltage = 46.5 microvolt
done: every assertion held
```
